**Contraction error of an all-electron basis used with a core potential: chlorine**

The program computes unrestricted Hartree–Fock energies of Cl and Cl⁺ with the ccECP potential, using s and p functions only. It asserts that the contraction error exceeds the remaining primitive-set error, and that it also exceeds the contraction error of the same basis in the all-electron Hamiltonian. The output gives 3.34 eV, 0.19 eV and 0.0056 eV for these three quantities. Further assertions cover the agreement of two reference bases, the agreement of ECP integrals from radial quadrature with library integrals, and the node counts of the all-electron contractions and pseudo-orbitals. For a frozen Fock operator with lowest levels $\varepsilon_0$ and $\varepsilon_1$ in one symmetry block, the program asserts that the orbital energy cost is at least $(\varepsilon_1-\varepsilon_0)\delta$, where $\delta$ is the squared norm of the part of the normalized pseudo-orbital that lies outside the contracted space. The native double-zeta basis has the smallest total-energy error of the tested bases for the neutral atom, 0.014 eV. Its ionization energy is nevertheless in error by 0.37 eV, more than the 0.22 eV of the contracted all-electron basis.

## Verification by program

```python
# Result under test: an all-electron (AE) contracted basis is variationally legal
# with an effective core potential (ECP), but its frozen contractions cause an
# error that is largely removed by uncontracting the same primitives.
# System: Cl, ccECP (Ne core), UHF, s and p functions only.
# delta = squared norm of a pseudo-orbital's part outside a contracted space;
# e0, e1 = two lowest levels of a frozen Fock operator in one symmetry block.
# Frozen-operator bound: e_trial - e0 >= (e1 - e0) * delta.
# Internal arrays use atomic units; printed energies are eV and lengths pm.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf, lib

EV = const.physical_constants["Hartree energy in eV"][0]
PM = const.physical_constants["Bohr radius"][0] * 1e12
KJMOL = const.e * const.N_A / 1000
ECP = gto.basis.load_ecp("ccecp", "Cl")


def make_atom(shells, use_ecp=True):
    potential = {"Cl": ECP} if use_ecp else {}
    return gto.M(atom="Cl 0 0 0", basis={"Cl": shells}, ecp=potential,
                 spin=1, verbose=0)


def split_contractions(shells):
    result = []
    for shell in shells:
        l = shell[0]
        if l > 1:
            continue
        rows = np.array([row for row in shell[1:] if not np.isscalar(row)])
        for column in range(1, rows.shape[1]):
            result.append([l] + [[float(row[0]), float(row[column])]
                                 for row in rows if row[column] != 0])
    return result


def uncontract(shells):
    pairs = sorted({(s[0], row[0]) for s in shells for row in s[1:]})
    return [[l, [exponent, 1.0]] for l, exponent in pairs]


def even_tempered(smallest, ratio, count):
    return [[l, [smallest * ratio**k, 1.0]]
            for l in (0, 1) for k in range(count)]


def symmetry_blocks(mol):
    labels = [(x[2][-1] + x[3]) for x in mol.ao_labels(fmt=None)]
    return [np.array([i for i, label in enumerate(labels) if label == name])
            for name in ("s", "px", "py", "pz")]


def quadrature_ecp(mol):
    """ECP matrix of a single atom by trapezoidal quadrature in ln(r)."""
    log_r = np.linspace(np.log(1e-7), np.log(60), 6001)
    r = np.exp(log_r)
    weight = (log_r[1] - log_r[0]) * r**3
    channels = {-1: 0*r, 0: 0*r, 1: 0*r}
    for l, powers in ECP[1]:
        if l in channels:
            for power, terms in enumerate(powers):
                for term in terms:
                    channels[l] = channels[l] + (
                        term[1] * r**(power - 2) * np.exp(-term[0] * r*r))
    radial = {0: [], 1: []}
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        exponents = mol.bas_exp(shell)
        weights = mol.bas_ctr_coeff(shell)[:, 0] * gto.gto_norm(l, exponents)
        radial[l].append(r**l * (weights @ np.exp(-np.outer(exponents, r*r))))
    overlap = mol.intor("int1e_ovlp")
    matrix = np.zeros_like(overlap)
    for number, block in enumerate(symmetry_blocks(mol)):
        l = min(number, 1)
        functions = np.array(radial[l])
        grid = np.ix_(block, block)
        assert np.allclose((functions * weight) @ functions.T,
                           overlap[grid], atol=1e-9)
        potential = weight * (channels[-1] + channels[l])
        matrix[grid] = (functions * potential) @ functions.T
    return matrix


def solve_uhf(mol, occupations, library_ecp=False):
    """UHF with prescribed alpha and beta occupations of s, px, py, pz."""
    overlap = mol.intor("int1e_ovlp")
    core_h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    if mol.has_ecp():
        core_h = core_h + (mol.intor("ECPscalar") if library_ecp
                           else quadrature_ecp(mol))
    repulsion = mol.intor("int2e", aosym="s8")
    blocks = symmetry_blocks(mol)
    guess = np.asarray(scf.hf.init_guess_by_minao(mol)) / 2
    density = np.array([guess, guess])
    accelerator = lib.diis.DIIS(mol)
    accelerator.space = 8
    for iteration in range(200):
        coulomb, exchange = scf.hf.dot_eri_dm(repulsion, density, hermi=1)
        fock = core_h + coulomb[0] + coulomb[1] - exchange
        energy = 0.5 * np.einsum("sij,sji->", density, fock + core_h)
        residual = np.array([f @ d @ overlap - overlap @ d @ f
                             for f, d in zip(fock, density)])
        if iteration > 0 and np.max(abs(residual)) < 1e-6:
            return energy, density, fock
        mixed = accelerator.update(fock, residual)
        density = np.zeros_like(fock)
        for spin in (0, 1):
            for block, number in zip(blocks, occupations[spin]):
                grid = np.ix_(block, block)
                _, vectors = eigh(mixed[spin][grid], overlap[grid])
                filled = vectors[:, :number]
                density[spin][grid] = filled @ filled.T
    raise RuntimeError("UHF did not converge")


def radial_nodes(mol, coefficients):
    r = np.geomspace(1e-4, 8, 12000)
    points = np.column_stack((0 * r, 0 * r, r))
    u = r * (mol.eval_gto("GTOval_sph", points) @ coefficients)
    keep = abs(u) > 1e-3 * np.max(abs(u))
    r, u = r[keep], u[keep]
    flips = np.where(u[1:] * u[:-1] < 0)[0]
    return np.sqrt(r[flips] * r[flips + 1])


# Construct bases; the most compact s, s and p contractions are core functions.
ae_shells = split_contractions(gto.basis.load("cc-pvdz", "Cl"))


def compactness(shell):
    return shell[0], make_atom([shell], False).intor("int1e_r2")[0, 0]


ae_shells.sort(key=compactness)
s_shells = [s for s in ae_shells if s[0] == 0]
p_shells = [s for s in ae_shells if s[0] == 1]
assert (len(s_shells), len(p_shells)) == (4, 3)
valence_shells = s_shells[2:] + p_shells[1:]
native_shells = split_contractions(gto.basis.load("ccecpccpvdz", "Cl"))
assert [sum(s[0] == l for s in native_shells) for l in (0, 1)] == [2, 2]
bases = {
    "native ccECP": native_shells,
    "AE contracted": ae_shells,
    "AE valence only": valence_shells,
    "AE uncontracted": uncontract(ae_shells),
    "reference": even_tempered(0.02, 1.7, 19),
}
mols = {name: make_atom(shells) for name, shells in bases.items()}

# Compare the radial quadrature with the library's separate ECP integrals.
mol = mols["AE contracted"]
quadrature_error = np.max(abs(quadrature_ecp(mol) - mol.intor("ECPscalar")))
assert quadrature_error < 1e-5

# Neutral doublet and cation triplet in every basis.
neutral = ((1, 1, 1, 1), (1, 1, 1, 0))
cation = ((1, 1, 1, 1), (1, 1, 0, 0))
solutions = {name: solve_uhf(m, neutral) for name, m in mols.items()}
energy = {name: result[0] * EV for name, result in solutions.items()}
ionization = {name: solve_uhf(m, cation)[0] * EV - energy[name]
              for name, m in mols.items()}

# Separate basis incompleteness from errors of the library ECP integrals.
coarse = make_atom(even_tempered(0.03, 2.0, 14))
second = make_atom(even_tempered(0.02, 1.8, 17))
coarse_energy = solve_uhf(coarse, neutral)[0] * EV
second_energy = solve_uhf(second, neutral)[0] * EV
coarse_library = solve_uhf(coarse, neutral, True)[0] * EV
second_library = solve_uhf(second, neutral, True)[0] * EV
reference_change = second_energy - energy["reference"]
print("Cl atom, ccECP, UHF, s and p functions only")
print(f"Ratio 2.0 minus 1.8, quadrature: "
      f"{coarse_energy-second_energy:.6f} eV")
print(f"Ratio 2.0 minus 1.8, library ECP: "
      f"{coarse_library-second_library:.6f} eV")
print(f"Ratio 1.8 minus 1.7, quadrature: {reference_change:.6f} eV")
assert abs(reference_change) < 1e-3

error = {name: energy[name] - energy["reference"] for name in bases}
contraction_error = energy["AE contracted"] - energy["AE uncontracted"]
primitive_error = error["AE uncontracted"]

# The same contraction in its own all-electron Hamiltonian.
ae_neutral = ((3, 2, 2, 2), (3, 2, 2, 1))
ae_contracted = solve_uhf(make_atom(ae_shells, False), ae_neutral)[0]
ae_free_mol = make_atom(bases["AE uncontracted"], False)
ae_free, ae_density, _ = solve_uhf(ae_free_mol, ae_neutral)
kinetic = np.einsum("sij,ji->", ae_density, ae_free_mol.intor("int1e_kin"))
virial = -(ae_free - kinetic) / kinetic
ae_control = (ae_contracted - ae_free) * EV

print(f"Core electrons removed: {ECP[0]}; valence electrons: {17-ECP[0]}")
print(f"Largest ECP integral difference: {quadrature_error*EV:.2e} eV")
for name, m in mols.items():
    counts = [len(symmetry_blocks(m)[i]) for i in (0, 3)]
    print(f"{name}: {counts[0]} s, {counts[1]} p radial functions")
    print(f"  total energy {energy[name]:.4f} eV; error {error[name]:.4f} eV")
    shift = ionization[name] - ionization["reference"]
    print(f"  ionization {ionization[name]:.4f} eV; error {shift:.4f} eV")
print(f"ECP contraction error: {contraction_error:.4f} eV")
print(f"ECP primitive-set error: {primitive_error:.4f} eV")
print(f"AE contracted total error: {error['AE contracted']*KJMOL:.2f} kJ/mol")
print(f"All-electron contraction error (control): {ae_control:.4f} eV")
print(f"All-electron virial ratio -V/T: {virial:.6f}")
assert energy["AE valence only"] > energy["AE contracted"]
assert contraction_error > primitive_error > -1e-3
assert error["native ccECP"] < error["AE contracted"]
assert abs(virial - 2) < 1e-3
assert 0 < ae_control < contraction_error

# Nodes of AE valence contractions and of alpha pseudo-orbitals.
reference_mol = mols["reference"]
reference_fock = solutions["reference"][2][0]
reference_overlap = reference_mol.intor("int1e_ovlp")
for l, block_number, expected in ((0, 0, 2), (1, 3, 1)):
    shell = next(s for s in valence_shells if s[0] == l and len(s) > 2)
    single = make_atom([shell], False)
    coefficients = np.zeros(single.nao)
    coefficients[symmetry_blocks(single)[block_number][0]] = 1
    ae_nodes = radial_nodes(single, coefficients)
    block = symmetry_blocks(reference_mol)[block_number]
    grid = np.ix_(block, block)
    _, vectors = eigh(reference_fock[grid], reference_overlap[grid])
    coefficients = np.zeros(reference_mol.nao)
    coefficients[block] = vectors[:, 0]
    pseudo_nodes = radial_nodes(reference_mol, coefficients)
    radii = ", ".join(f"{x*PM:.2f}" for x in ae_nodes)
    print(f"3{'sp'[l]} AE contraction node radii: {radii} pm")
    print(f"3{'sp'[l]} pseudo-orbital node count: {len(pseudo_nodes)}")
    assert len(ae_nodes) == expected and len(pseudo_nodes) == 0

# Missing squared norm and energy cost for the frozen alpha Fock operator.
parent = mols["AE uncontracted"]
parent_fock = solutions["AE uncontracted"][2][0]
parent_overlap = parent.intor("int1e_ovlp")
missing = {}
for name in ("AE contracted", "AE valence only"):
    child = mols[name]
    cross = gto.intor_cross("int1e_ovlp", parent, child)
    for orbital, block_number in (("3s", 0), ("3pz", 3)):
        pi = symmetry_blocks(parent)[block_number]
        ci = symmetry_blocks(child)[block_number]
        pgrid = np.ix_(pi, pi)
        f, s = parent_fock[pgrid], parent_overlap[pgrid]
        levels, vectors = eigh(f, s)
        transform = np.linalg.solve(s, cross[np.ix_(pi, ci)])
        child_s = transform.T @ s @ transform
        actual_s = child.intor("int1e_ovlp")[np.ix_(ci, ci)]
        assert np.allclose(child_s, actual_s, atol=1e-8)
        child_levels, _ = eigh(transform.T @ f @ transform, child_s)
        projection = transform.T @ s @ vectors[:, 0]
        delta = 1 - projection @ np.linalg.solve(child_s, projection)
        cost = (child_levels[0] - levels[0]) * EV
        gap = (levels[1] - levels[0]) * EV
        print(f"{name}, {orbital}: missing squared norm {delta:.6f} (no unit)")
        print(f"  gap {gap:.4f}, bound {gap*delta:.5f}, cost {cost:.5f} eV")
        assert delta > 0 and cost >= gap * delta - 1e-7
        missing[name, orbital] = delta
for orbital in ("3s", "3pz"):
    assert missing["AE valence only", orbital] > missing[
        "AE contracted", orbital]

print("success")
```

Running it gives:

```
Cl atom, ccECP, UHF, s and p functions only
Ratio 2.0 minus 1.8, quadrature: 0.002408 eV
Ratio 2.0 minus 1.8, library ECP: 0.002408 eV
Ratio 1.8 minus 1.7, quadrature: 0.000244 eV
Core electrons removed: 10; valence electrons: 7
Largest ECP integral difference: 1.77e-08 eV
native ccECP: 2 s, 2 p radial functions
  total energy -399.7299 eV; error 0.0137 eV
  ionization 12.1502 eV; error 0.3698 eV
AE contracted: 4 s, 3 p radial functions
  total energy -396.2105 eV; error 3.5330 eV
  ionization 12.0036 eV; error 0.2232 eV
AE valence only: 2 s, 2 p radial functions
  total energy -351.8139 eV; error 47.9297 eV
  ionization 14.2974 eV; error 2.5171 eV
AE uncontracted: 12 s, 8 p radial functions
  total energy -399.5511 eV; error 0.1924 eV
  ionization 11.8039 eV; error 0.0236 eV
reference: 19 s, 19 p radial functions
  total energy -399.7436 eV; error 0.0000 eV
  ionization 11.7803 eV; error 0.0000 eV
ECP contraction error: 3.3406 eV
ECP primitive-set error: 0.1924 eV
AE contracted total error: 340.89 kJ/mol
All-electron contraction error (control): 0.0056 eV
All-electron virial ratio -V/T: 1.999998
3s AE contraction node radii: 5.85, 35.11 pm
3s pseudo-orbital node count: 0
3p AE contraction node radii: 29.43 pm
3p pseudo-orbital node count: 0
AE contracted, 3s: missing squared norm 0.001732 (no unit)
  gap 51.6390, bound 0.08945, cost 0.86582 eV
AE contracted, 3pz: missing squared norm 0.001658 (no unit)
  gap 32.9254, bound 0.05460, cost 0.43422 eV
AE valence only, 3s: missing squared norm 0.024718 (no unit)
  gap 51.6390, bound 1.27639, cost 5.18980 eV
AE valence only, 3pz: missing squared norm 0.051305 (no unit)
  gap 32.9254, bound 1.68922, cost 7.30807 eV
success
```
